**Layered thermal emission of a film on sapphire above a susceptor**

The program tests the statement that a pyrometer signal is Σ wᵢB(Tᵢ), where B is the black-body radiance, Tᵢ the temperature of layer i (susceptor, wafer or film) and wᵢ the fraction of incident light that this layer absorbs. It asserts that film emission computed from fluctuating sources with finite elements agrees with 1−R−T on both sides, where R and T are the film's reflectance and transmittance. It also asserts that the layer weights agree with bounce-by-bounce tracing of emitted power, and that the Wien reading and its sensitivities agree with inversion of the band-integrated Planck law. Making the wafer opaque, with its temperature and all other parameters unchanged, moves the corrected reading from the susceptor's 1350 K to the wafer's 1320 K. For a transparent GaN film the output shows a 23 K dip at quarter-wave thickness when the emissivity setting is fixed. At 405 nm, where the hot film absorbs, the corrected reading passes from susceptor to film, with the halfway point near 130 nm. For a 4 µm film that absorbs only weakly at 950 nm (10 cm⁻¹), a wider gap that cools the wafer by 15 K changes the corrected reading by less than 0.1 K at 950 nm and by 15 K at 405 nm. The material parameters are rough typical values, and the program also prints the sizes of several neglected effects.

## Numerical verification

```python
"""Thermal emission of gas / film / sapphire / gas gap / opaque susceptor.

Result under test: the pyrometer signal is sum_i w_i B(T_i), where w_i is the
absorptance of layer i for light sent in from the pyrometer side.
  R_top, T_top, R_below : film reflectance from gas, transmittance,
                          reflectance from inside the sapphire
  tau    : single-pass transmittance of the sapphire
  R_back : reflectance of the sapphire/gap face
  rho    : reflectance of the susceptor (emissivity 1 - rho)
Weights and temperatures are ordered susceptor, wafer, film.
Lengths are in nm, absorption coefficients in 1/cm, temperatures in K.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

KB = const.k / const.e                        # eV/K
HC = const.h * const.c / const.e * 1e9        # eV nm

LAM, BAND = 950.0, 10.0
N_SAP, N_GAN = 1.75, 2.35
LAM_UV, N_SAP_UV, N_GAN_UV, ALPHA_UV = 405.0, 1.79, 2.60, 5.0e4
RHO = 0.15
D_SAP, GAP = 430e3, 80e3
ALPHA_SAP = 0.01
ALPHA_GAN = 10.0
T_SUS = 1350.0
FLUX, K_GAS, K_SAP = 3.0e4, 0.08, 8.0         # W/m2, W/(m K), W/(m K)
T_CEILING = 900.0


def wafer_temperature(gap):
    return T_SUS - FLUX * gap * 1e-9 / K_GAS


T_WAF = wafer_temperature(GAP)
TEMPS = np.array([T_SUS, T_WAF, T_WAF])


def film_optics(lam, n_film, d, n_sub):
    r01 = (1 - n_film) / (1 + n_film)
    r12 = (n_film - n_sub) / (n_film + n_sub)
    t01, t12 = 2 / (1 + n_film), 2 * n_film / (n_film + n_sub)
    one = np.exp(2j * np.pi * n_film * d / lam)
    den = 1 + r01 * r12 * one**2
    R_top = abs((r01 + r12 * one**2) / den)**2
    R_below = abs((r12 + r01 * one**2) / den)**2
    T_top = n_sub * abs(t01 * t12 * one / den)**2
    return R_top, T_top, R_below


def layer_weights(R_top, T_top, R_below, tau, R_back, rho):
    R_g = R_back + (1 - R_back)**2 * rho / (1 - R_back * rho)
    den = 1 - R_below * tau**2 * R_g
    w_s = T_top * tau * (1 - R_g) / den
    w_w = T_top * (1 - tau) * (1 + tau * R_g) / den
    w_f = (1 - R_top - T_top
           + T_top * tau**2 * R_g * (1 - R_below - T_top) / den)
    return np.array([w_s, w_w, w_f])


def stack(d, alpha_film=0.0, alpha_sap=ALPHA_SAP, rho=RHO, lam=LAM,
          n_film=N_GAN, n_sub=N_SAP):
    n_complex = n_film + 1j * alpha_film * 1e-7 * lam / (4 * np.pi)
    optics = film_optics(lam, n_complex, d, n_sub)
    tau = np.exp(-alpha_sap * 1e-7 * D_SAP)
    return layer_weights(*optics, tau, ((n_sub - 1) / (n_sub + 1))**2, rho)


def reading(w, temps, setting, lam=LAM):
    energy = HC / lam
    signal = np.sum(w * np.exp(-energy / (KB * temps)))
    return energy / (KB * np.log(setting / signal))


def shares(w, temps, lam=LAM):
    s = w * np.exp(-HC / lam / (KB * temps))
    return s / s.sum()


def corrected(w, temps=TEMPS, lam=LAM):
    return reading(w, temps, w.sum(), lam)


# --- Film emission from fluctuating currents, by finite elements ---
def source_emission(lam, eps, d, n_left, n_right, nodes):
    """Emissivity to the left and right, one point source at each node."""
    k, h = 2 * np.pi / lam, d / (nodes - 1)
    main = np.full(nodes, 2 / h - k**2 * eps * 4 * h / 6, complex)
    main[[0, -1]] /= 2
    main[0] -= 1j * k * n_left
    main[-1] -= 1j * k * n_right
    off = np.full(nodes - 1, -1 / h - k**2 * eps * h / 6, complex)
    green = np.linalg.inv(np.diag(main) + np.diag(off, 1) + np.diag(off, -1))
    weight = np.full(nodes, h)
    weight[[0, -1]] /= 2
    scale = 4 * k**3 * eps.imag
    left = scale * n_left * np.sum(weight * abs(green[0])**2)
    right = scale * n_right * np.sum(weight * abs(green[-1])**2)
    return left, right


black = source_emission(LAM, 1 + 0.1j, 100 * LAM / (2 * np.pi), 1, 1, 1200)
assert abs(black[0] - 1) < 3e-3               # residual surface reflection
n_test = 2.35 + 0.10j
emit_up, emit_down = source_emission(LAM, n_test**2, 300.0, 1, N_SAP, 700)
Rt, Tt, Rb = film_optics(LAM, n_test, 300.0, N_SAP)
assert abs(emit_up - (1 - Rt - Tt)) < 2e-4
assert abs(emit_down - (1 - Rb - Tt)) < 2e-4
assert abs(emit_up - emit_down) > 1e-3        # the two sides really differ


# --- Layer weights against bounce-by-bounce tracing of emitted power ---
def trace(R_top, T_top, R_below, tau, R_back, rho):
    a_up, a_down = 1 - R_top - T_top, 1 - R_below - T_top
    # start: escaped, at top face, at back face, at back from gap, at susceptor
    starts = [(0, 0, 0, 1 - rho, 0), (0, 1 - tau, 1 - tau, 0, 0),
              (a_up, 0, tau * a_down, 0, 0)]
    result = []
    for out, top, back, from_gap, at_sus in starts:
        for _ in range(400):
            out += T_top * top
            top, back, from_gap, at_sus = (
                tau * (R_back * back + (1 - R_back) * from_gap),
                tau * R_below * top,
                rho * at_sus,
                (1 - R_back) * back + R_back * from_gap)
        result.append(out)
    return np.array(result)


R_BACK = ((N_SAP - 1) / (N_SAP + 1))**2
case = (Rt, Tt, Rb, 0.6, R_BACK, 0.3)
assert np.allclose(trace(*case), layer_weights(*case), atol=1e-10)

quarter, half = LAM / (4 * N_GAN), LAM / (2 * N_GAN)
optics_q = film_optics(LAM, N_GAN, quarter, N_SAP)
lossless = trace(*optics_q, 1.0, R_BACK, RHO)[0]
closed = 1 / (1 / (1 - optics_q[0]) + 1 / (1 - R_BACK) + 1 / (1 - RHO) - 2)
assert abs(lossless - closed) < 1e-10


# --- Incoherent treatment against coherent amplitudes ---
def coherent_emissivity(lam, d, phase_sap, phase_gap, rho):
    def add(r_face, r_next, phase):
        z = r_next * np.exp(2j * phase)
        return (r_face + z) / (1 + r_face * z)
    r = add((N_SAP - 1) / (N_SAP + 1), np.sqrt(rho), phase_gap)
    r = add((N_GAN - N_SAP) / (N_GAN + N_SAP), r, phase_sap)
    r = add((1 - N_GAN) / (1 + N_GAN), r, 2 * np.pi * N_GAN * d / lam)
    return 1 - abs(r)**2


phases = np.arange(200) * np.pi / 200
one_layer = coherent_emissivity(LAM, quarter, phases, 0.0, 0.0).mean()
assert abs(one_layer - stack(quarter, alpha_sap=0, rho=0).sum()) < 1e-9
both = coherent_emissivity(LAM, quarter, phases[:, None], phases[None, :],
                           RHO).mean()
assert abs(both - lossless) < 0.006           # equal-length paths interfere


# --- Reading formula against inversion of the band-integrated Planck law ---
def planck_band(T):
    lam = np.linspace(LAM - BAND / 2, LAM + BAND / 2, 41)
    return np.mean((LAM / lam)**5 / np.expm1(HC / (lam * KB * T)))


def planck_reading(w, temps, setting):
    signal = sum(wi * planck_band(Ti) for wi, Ti in zip(w, temps))
    return brentq(lambda T: setting * planck_band(T) - signal, 800, 2000,
                  xtol=1e-10)


w_bare = stack(0.0)
SETTING = w_bare.sum()
w_quarter = stack(quarter)
T_bare = reading(w_bare, TEMPS, SETTING)
T_quarter = reading(w_quarter, TEMPS, SETTING)
T_quarter_planck = planck_reading(w_quarter, TEMPS, SETTING)
assert abs(T_quarter - T_quarter_planck) < 0.05

w_mixed = stack(4000.0, 1000.0)
T_mixed = reading(w_mixed, TEMPS, SETTING)
slope_formula = shares(w_mixed, TEMPS) * (T_mixed / TEMPS)**2
for i in range(3):
    step = np.zeros(3)
    step[i] = 0.5
    slope = (planck_reading(w_mixed, TEMPS + step, SETTING)
             - planck_reading(w_mixed, TEMPS - step, SETTING))
    assert abs(slope - slope_formula[i]) < 1e-3

# --- Cause: the wafer made opaque, all else unchanged ---
w_opaque = stack(0.0, alpha_sap=1000.0)
assert abs(corrected(w_bare) - T_SUS) < 0.1
assert abs(corrected(w_opaque) - T_WAF) < 0.1
alpha_half = brentq(lambda a: shares(stack(0.0, alpha_sap=a), TEMPS)[0] - 0.5,
                    0.01, 1000.0)

# --- Transparent film: fringes in the reading during growth ---
thickness = np.arange(0.0, 401.0, 1.0)
run = np.array([reading(stack(d), TEMPS, SETTING) for d in thickness])
minima = [thickness[i] for i in range(1, len(run) - 1)
          if run[i] < run[i - 1] and run[i] < run[i + 1]]
assert len(minima) == 2
assert abs(minima[0] - quarter) <= 1 and abs(minima[1] - 3 * quarter) <= 1
assert abs(reading(stack(half), TEMPS, SETTING) - T_bare) < 1e-6
assert abs(run.min() - T_quarter) < 0.05
log_scale = KB * T_SUS**2 * LAM / HC
shift_linear = log_scale * np.log(w_quarter.sum() / w_bare.sum())
assert abs(shift_linear - (T_quarter - T_bare)) < 1.0   # second-order term

# --- Absorbing film at the near-infrared wavelength ---
absorbing = []
for a in (10.0, 100.0, 1000.0, 10000.0):
    w = stack(4000.0, a)
    absorbing.append((a, shares(w, TEMPS)[0], reading(w, TEMPS, SETTING),
                      corrected(w)))
assert all(x[3] > y[3] for x, y in zip(absorbing, absorbing[1:]))


# --- Short wavelength, where the hot film absorbs across its gap ---
def stack_uv(d):
    return stack(d, ALPHA_UV, lam=LAM_UV, n_film=N_GAN_UV, n_sub=N_SAP_UV)


def read_uv(d, temps=TEMPS):
    return corrected(stack_uv(d), temps, LAM_UV)


hot_gap = 3.5 - 0.9e-3 * T_WAF**2 / (T_WAF + 800.0)     # rough Varshni law
assert HC / LAM < hot_gap < HC / LAM_UV
assert abs(read_uv(0.0) - T_SUS) < 0.1
assert abs(read_uv(4000.0) - T_WAF) < 0.1
d_half = brentq(lambda d: read_uv(d) - (T_SUS + T_WAF) / 2, 5.0, 1000.0)

# --- A bow change widens the gap and cools the wafer ---
GAP_WIDE = 120e3
T_cool = wafer_temperature(GAP_WIDE)
temps_cool = np.array([T_SUS, T_cool, T_cool])
w_grown = stack(4000.0, ALPHA_GAN)
nir_change = corrected(w_grown, temps_cool) - corrected(w_grown)
uv_change = read_uv(4000.0, temps_cool) - read_uv(4000.0)
assert abs(nir_change) < 0.05 * abs(T_cool - T_WAF)
assert abs(uv_change - (T_cool - T_WAF)) < 0.1

# --- Sizes of neglected effects ---
lams = np.linspace(LAM - BAND / 2, LAM + BAND / 2, 6001)
gap_emissivity = [coherent_emissivity(
    lams, 0.0, 2 * np.pi * N_SAP * D_SAP / lams,
    2 * np.pi * (GAP + s) / lams, RHO).mean()
    for s in np.arange(24) * LAM / 48]
gap_spread = log_scale * np.log(max(gap_emissivity) / min(gap_emissivity))
path_error = log_scale * np.log(both / lossless)
w_stray = np.append(w_quarter, 1 - w_quarter.sum())
stray = (reading(w_stray, np.append(TEMPS, T_CEILING), SETTING) - T_quarter)
sap_drop = FLUX * D_SAP * 1e-9 / K_SAP
x_edge = HC / (5000.0 * KB * T_SUS)
fraction = quad(lambda x: x**4 * np.exp(x) / np.expm1(x)**2, 1e-9,
                x_edge)[0] / (4 * np.pi**4 / 15)
h_rad = 4 * const.sigma * T_SUS**3 * fraction
h_gas = K_GAS / (GAP * 1e-9)
n_up = N_GAN + 0.05
index_error = reading(stack(LAM / (4 * n_up), n_film=n_up), TEMPS,
                      SETTING) - T_quarter
seen_ratio = stack(quarter, rho=0).sum() / stack(0.0, rho=0).sum()
diffuse_error = reading(w_quarter, TEMPS, SETTING * seen_ratio) - T_SUS

print(f"Wavelength {LAM:.0f} nm, band {BAND:.0f} nm, photon {HC/LAM:.3f} eV")
print(f"Indices: sapphire {N_SAP:.2f}, GaN {N_GAN:.2f}")
print(f"Sapphire {D_SAP/1e3:.0f} um, absorption {ALPHA_SAP:.2f} 1/cm")
print(f"Gap {GAP/1e3:.0f} um, susceptor emissivity {1-RHO:.2f}")
print(f"Flux {FLUX:.0f} W/m2, gas conductivity {K_GAS:.2f} W/(m K)")
print(f"Susceptor {T_SUS:.1f} K, wafer {T_WAF:.1f} K")
print(f"Test film emission up: sources {emit_up:.5f}, 1-R-T {1-Rt-Tt:.5f}")
print(f"Test film emission down: sources {emit_down:.5f}, "
      f"1-R-T {1-Rb-Tt:.5f}")
print(f"Bare weights: susceptor {w_bare[0]:.4f}, wafer {w_bare[1]:.6f}")
print(f"Bare susceptor signal share {shares(w_bare, TEMPS)[0]:.5f}")
print(f"Bare reading {T_bare:.2f} K")
for a in (1.0, 10.0, 100.0, 1000.0):
    w = stack(0.0, alpha_sap=a)
    print(f"Wafer absorption {a:.0f} 1/cm: susceptor share "
          f"{shares(w, TEMPS)[0]:.4f}, corrected {corrected(w):.2f} K")
print(f"Wafer absorption for half share {alpha_half:.1f} 1/cm")
print(f"Quarter-wave {quarter:.1f} nm, fringe period {half:.1f} nm")
print(f"Front reflectance: bare {R_BACK:.4f}, quarter-wave {optics_q[0]:.4f}")
print(f"Quarter-wave total emissivity {w_quarter.sum():.4f}")
print(f"k T^2 / photon energy {log_scale:.1f} K")
print(f"Quarter-wave reading, fixed setting {T_quarter:.2f} K")
print(f"Quarter-wave shift {T_quarter-T_bare:.2f} K, "
      f"linear estimate {shift_linear:.2f} K")
print(f"Wien minus band Planck reading {T_quarter-T_quarter_planck:.4f} K")
print(f"Quarter-wave reading, setting 1-R {corrected(w_quarter):.2f} K")
for a, share, fixed, corr in absorbing:
    print(f"4000 nm film, {a:.0f} 1/cm: susceptor share {share:.4f}, "
          f"fixed {fixed:.2f} K, corrected {corr:.2f} K")
print(f"Rough hot GaN gap {hot_gap:.2f} eV")
print(f"Short wavelength {LAM_UV:.0f} nm, photon {HC/LAM_UV:.3f} eV")
print(f"Indices at {LAM_UV:.0f} nm: sapphire {N_SAP_UV:.2f}, "
      f"GaN {N_GAN_UV:.2f}")
print(f"GaN absorption at {LAM_UV:.0f} nm: {ALPHA_UV:.0f} 1/cm")
for d in (0.0, 100.0, 300.0, 1000.0, 4000.0):
    print(f"{LAM_UV:.0f} nm, film {d:.0f} nm: susceptor share "
          f"{shares(stack_uv(d), TEMPS, LAM_UV)[0]:.4f}, "
          f"corrected {read_uv(d):.2f} K")
print(f"Film thickness for halfway reading {d_half:.0f} nm")
print(f"Gap widened to {GAP_WIDE/1e3:.0f} um: wafer {T_cool-T_WAF:.2f} K")
print(f"Corrected reading change: {LAM:.0f} nm {nir_change:.3f} K, "
      f"{LAM_UV:.0f} nm {uv_change:.2f} K")
print(f"Neglected: smooth-gap fringe range, fixed setting {gap_spread:.2f} K")
print(f"Neglected: equal-length paths {path_error:.2f} K")
print(f"Neglected: reflected {T_CEILING:.0f} K ceiling {stray:.3f} K")
print(f"Neglected: drop in sapphire {sap_drop:.2f} K "
      f"(conductivity {K_SAP:.0f} W/(m K))")
print(f"Gap conductance: gas {h_gas:.0f}, infrared beyond 5 um at most "
      f"{h_rad:.0f} W/(m2 K)")
print(f"Film index +0.05: quarter-wave reading {index_error:.2f} K")
print(f"Scattered light missed, flat-face estimate: corrected reading off {diffuse_error:.2f} K")
print("OK")
```

Running it gives:

```
Wavelength 950 nm, band 10 nm, photon 1.305 eV
Indices: sapphire 1.75, GaN 2.35
Sapphire 430 um, absorption 0.01 1/cm
Gap 80 um, susceptor emissivity 0.85
Flux 30000 W/m2, gas conductivity 0.08 W/(m K)
Susceptor 1350.0 K, wafer 1320.0 K
Test film emission up: sources 0.25592, 1-R-T 0.25592
Test film emission down: sources 0.32881, 1-R-T 0.32881
Bare weights: susceptor 0.7475, wafer 0.000487
Bare susceptor signal share 0.99950
Bare reading 1349.98 K
Wafer absorption 1 1/cm: susceptor share 0.9513, corrected 1348.31 K
Wafer absorption 10 1/cm: susceptor share 0.6278, corrected 1337.76 K
Wafer absorption 100 1/cm: susceptor share 0.0139, corrected 1320.36 K
Wafer absorption 1000 1/cm: susceptor share 0.0000, corrected 1320.00 K
Wafer absorption for half share 15.3 1/cm
Quarter-wave 101.1 nm, fringe period 202.1 nm
Front reflectance: bare 0.0744, quarter-wave 0.2691
Quarter-wave total emissivity 0.6155
k T^2 / photon energy 120.3 K
Quarter-wave reading, fixed setting 1326.92 K
Quarter-wave shift -23.06 K, linear estimate -23.46 K
Wien minus band Planck reading 0.0009 K
Quarter-wave reading, setting 1-R 1349.98 K
4000 nm film, 10 1/cm: susceptor share 0.9947, fixed 1340.71 K, corrected 1349.81 K
4000 nm film, 100 1/cm: susceptor share 0.9527, fixed 1341.22 K, corrected 1348.36 K
4000 nm film, 1000 1/cm: susceptor share 0.6407, fixed 1343.13 K, corrected 1338.16 K
4000 nm film, 10000 1/cm: susceptor share 0.0184, fixed 1333.65 K, corrected 1320.48 K
Rough hot GaN gap 2.76 eV
Short wavelength 405 nm, photon 3.061 eV
Indices at 405 nm: sapphire 1.79, GaN 2.60
GaN absorption at 405 nm: 50000 1/cm
405 nm, film 0 nm: susceptor share 0.9996, corrected 1349.98 K
405 nm, film 100 nm: susceptor share 0.6492, corrected 1337.17 K
405 nm, film 300 nm: susceptor share 0.2773, corrected 1326.57 K
405 nm, film 1000 nm: susceptor share 0.0094, corrected 1320.21 K
405 nm, film 4000 nm: susceptor share 0.0000, corrected 1320.00 K
Film thickness for halfway reading 133 nm
Gap widened to 120 um: wafer -15.00 K
Corrected reading change: 950 nm -0.079 K, 405 nm -15.00 K
Neglected: smooth-gap fringe range, fixed setting 5.60 K
Neglected: equal-length paths -0.47 K
Neglected: reflected 900 K ceiling 0.266 K
Neglected: drop in sapphire 1.61 K (conductivity 8 W/(m K))
Gap conductance: gas 1000, infrared beyond 5 um at most 56 W/(m2 K)
Film index +0.05: quarter-wave reading -2.17 K
Scattered light missed, flat-face estimate: corrected reading off 3.18 K
OK
```
